# Does a Linearly Averaged Potential Give a Linear Alloy Gap?

**The argument under comment**

The author considers an alloy of A and B, with a fraction $x$ of B, in the virtual crystal approximation. Every site carries the composition-weighted average of the end-point potentials, so the alloy is treated as a perfect crystal. The author then reasons in three steps: (1) the virtual crystal potential is linear in $x$; (2) the virtual crystal gap is therefore linear in $x$; (3) any departure of the measured gap from the straight line between the end points must come from disorder.

The first step defines the approximation when the potential is a fixed one, empirical or ionic. In a self-consistent calculation only the ionic part is averaged linearly, and the screening need not be linear in $x$; what follows grants the author a linear total potential. The second does not follow from it, and the third rests on the second. The question to settle is what a linear average of the potential does to a gap.

**1. The gap is the length of a vector**

Two bands suffice to examine the inference. At a fixed crystal momentum, and in an orthonormal basis that does not change with composition, let

$$H(x)=(1-x)H_A+xH_B ,$$

where $H_A$ and $H_B$ are Hermitian $2\times2$ matrices. Linear averaging of every matrix element is the author's own assumption. The eigenvalues of $H$ are

$$\lambda_\pm=\frac{H_{11}+H_{22}}{2}\pm\sqrt{\left(\frac{H_{11}-H_{22}}{2}\right)^2+|H_{12}|^2}.$$

The mean energy cancels in the difference $E=\lambda_+-\lambda_-$. Moving the factor 2 inside the root gives

$$E=\sqrt{(H_{11}-H_{22})^2+4|H_{12}|^2}=|\mathbf g|,\qquad 
\mathbf g=(2\,\mathrm{Re}H_{12},\,2\,\mathrm{Im}H_{12},\,H_{11}-H_{22}).$$

Each component of $\mathbf g$ is linear in the matrix elements, so

$$\mathbf g(x)=(1-x)\mathbf g_A+x\mathbf g_B .$$

This vector is linear in $x$, but the gap is its length. With $E_A=|\mathbf g_A|$ and $E_B=|\mathbf g_B|$, the triangle inequality gives

$$E(x)\le(1-x)E_A+xE_B\equiv L(x).$$

The virtual crystal gap therefore lies at or below the straight line $L$, with no disorder in the model.

**2. The size of the bowing**

Let $\theta$ be the angle between $\mathbf g_A$ and $\mathbf g_B$. The squares of the line and of the gap are

$$L^2=(1-x)^2E_A^2+x^2E_B^2+2x(1-x)E_AE_B,$$

$$E^2=(1-x)^2E_A^2+x^2E_B^2+2x(1-x)E_AE_B\cos\theta .$$

They differ in the cross term alone. Since $L^2-E^2=(L-E)(L+E)$, division by $L+E$ gives

$$L-E=b(x)\,x(1-x),\qquad b(x)=\frac{2E_AE_B(1-\cos\theta)}{L(x)+E(x)} .$$

In this sign convention a positive $b$ means a gap below the line. For nonzero end-point gaps and $0<x<1$, the gap is on the line only if $\theta=0$, that is, if the two gap vectors are parallel. This is the condition the author needed and did not state.

Unless $\theta=0$, the bowing parameter is not a constant. As $x\to0$ both $L$ and $E$ tend to $E_A$, and as $x\to1$ both tend to $E_B$, so

$$b(0)=E_B(1-\cos\theta),\qquad b(1)=E_A(1-\cos\theta).$$

The opposite limit, $\theta=\pi$, is the strongest case. The vectors are then antiparallel and $E=|(1-x)E_A-xE_B|$. The gap closes at $x=E_A/(E_A+E_B)$ and reopens, although every matrix element is linear in $x$.

The curvature follows from differentiating $E^2=\mathbf g\cdot\mathbf g$ twice. With $\mathbf D=\mathbf g_B-\mathbf g_A$, the first derivative gives $EE'=\mathbf g\cdot\mathbf D$ and the second gives $E'^2+EE''=D^2$. Eliminating $E'$,

$$E''=\frac{E^2D^2-(\mathbf g\cdot\mathbf D)^2}{E^3}=\frac{|\mathbf g\times\mathbf D|^2}{E^3}=\frac{|\mathbf g_A\times\mathbf g_B|^2}{E^3}\ge0 .$$

This formula needs $E\neq0$. At $\theta=\pi$ it gives $E''=0$ on either side of the closing point, and the whole dip comes from the kink there, where the slope jumps by $2(E_A+E_B)$. The last equality holds because $\mathbf g\times\mathbf D=(1-x)\,\mathbf g_A\times\mathbf g_B-x\,\mathbf g_B\times\mathbf g_A=\mathbf g_A\times\mathbf g_B$.

**3. Where the inequality stops**

The author should not replace "the virtual crystal gap is linear" by "the virtual crystal gap always bows downward". The result above concerns two bands at one crystal momentum, and each extension needs its own condition.

Take first a conduction level at $k_1$ and a valence level at $k_2$. Writing $\bar h(k)$ for the mean of the two diagonal elements, their separation is

$$\bar h(k_1)-\bar h(k_2)+\tfrac12|\mathbf g(k_1)|+\tfrac12|\mathbf g(k_2)| .$$

The first two terms are linear in $x$ and the last two are convex, so this separation is also at or below its straight line. The fundamental gap is the minimum over all pairs $(k_1,k_2)$. If both end points have their band extrema at the same pair, the alloy's minimum cannot exceed the alloy's value at that pair, which is at or below the line between the two fundamental gaps.

If the extrema move, the conclusion can fail. Consider a chain with zero diagonal elements and $H_{12}=t_1+t_2e^{-ik}$, whose gap at $k$ is $2|t_1+t_2e^{-ik}|$. Keep $t_1=1$ and let $t_2$ run from $0.5$ to $-0.5$. At the first end point the minimum is at $k=\pi$, at the second it is at $k=0$, and both fundamental gaps equal 1. Halfway $t_2=0$, and the gap is 2 at every $k$, twice the value on the line. The gaps at $k=0$ and $k=\pi$ are $2(1+t_2)$ and $2(1-t_2)$, each linear in $x$, and the fundamental gap is the lower of the two, with a peak where they cross. The two end points differ only by a sign change of the orbitals in every other cell and have the same spectrum, so the example shows the crossing mechanism in a fixed basis and does not stand for a particular alloy.

A third band can also reverse the sign. Take levels at 0, 1 and 2, with a coupling $v$ between the upper two that grows from 0 to 1. The middle level is at $\tfrac32-\sqrt{\tfrac14+v^2}$, which is also the gap above the lowest level. Its end-point values average to 0.691, whereas at $v=\tfrac12$ it is 0.793, above the line. Repulsion from the third level makes this gap concave.

Finally, the matrix elements themselves must be linear in $x$. If they depend on bond length through a nonlinear law, or on a self-consistent charge density, the triangle inequality no longer settles the matter.

**4. A crystal in which the mechanism is visible**

Let electrons move along $z$ in the potential

$$V(z)=E_h\cos Gz+C\sin Gz .$$

The even part, of strength $E_h$, stands for what the two atoms of a bond have in common (homopolar). The odd part, of strength $C$, stands for their difference (ionic). This reading takes the origin at the bond centre in both end-point crystals. With a single harmonic, $V$ is one cosine of amplitude $\sqrt{E_h^2+C^2}$ with one well per period, so the model does not resolve two atoms: the ratio $C/E_h$ only fixes where the well sits, and $\theta$ is the relative phase of the two end-point potentials. At the zone boundary the waves $e^{iGz/2}$ and $e^{-iGz/2}$ have the same kinetic energy $T=\hbar^2(G/2)^2/2m$. They are coupled by the coefficient of $e^{iGz}$ in $V$, which is $(E_h-iC)/2$. Hence $\mathbf g=(E_h,-C,0)$ and

$$E=\sqrt{E_h^2+C^2}.$$

Averaging $E_h$ and $C$ linearly averages $V(z)$ linearly at every point. With $E_h$ positive at both ends, this two-wave gap still bows unless the ratio $C/E_h$ is the same at both ends.

The neglected waves add only a small correction when the potential is weak compared with $T$. Shift the origin so that $V=E\cos Gz$. The zone-boundary states are then a cosine at $T+E/2$ and a sine at $T-E/2$. Each couples with strength $E/2$ to a wave of kinetic energy $9T$, which lowers the two levels by about $(E/2)^2/(8T-E/2)$ and $(E/2)^2/(8T+E/2)$. To leading order the gap changes by

$$\delta E\approx-\frac{E^2}{4}\,\frac{E}{(8T)^2}=-\frac{E^3}{256\,T^2}.$$

Let both end-point potentials be scaled by one common factor. The gap and the two-wave dip $L-E$ scale with that factor, and their corrections scale with its cube. Relative to the gap, and relative to the dip where it is not zero, the correction is therefore quadratic in the strength of the potential. This order belongs to the single harmonic: a term in $\cos 2Gz$ also couples the zone-boundary waves to those at $9T$ and adds a relative correction linear in the strength. If $C/E_h$ is the same at both ends, the two-wave dip is zero and only the slight curvature of $\delta E$ remains.

**5. Numbers for GaAs–ZnSe**

This pair is nearly lattice-matched, and its members differ mainly in ionicity. Let $x$ be the ZnSe fraction. Rough typical values are $E_h=4.3$ eV at both ends, with $C=2.9$ eV for GaAs and $5.6$ eV for ZnSe. The gap $E$ is here the average bonding–antibonding gap on the dielectric scale, defined through the dielectric constant. It is not a plain mean distance between bands. In an empirical pseudopotential model the mean distance between the four valence bands and the four lowest conduction bands is roughly 10 eV for GaAs and 12 eV for ZnSe, well above $E$, while the zone-averaged distance between the top valence band and the lowest conduction band is roughly 4.5 and 6 eV, somewhat below it. The end points are

$$E_A=\sqrt{4.3^2+2.9^2}=5.19\ \text{eV},\qquad E_B=\sqrt{4.3^2+5.6^2}=7.06\ \text{eV}.$$

At $x=0.5$ the averaged ionic part is 4.25 eV, so

$$E=\sqrt{4.3^2+4.25^2}=6.0459\ \text{eV},\qquad L=6.1235\ \text{eV}.$$

The dip is 78 meV. The general formula gives the same value: the gap vectors are $18.5^\circ$ apart, $1-\cos\theta=0.0516$, and

$$b(0.5)=\frac{2(5.19)(7.06)(0.0516)}{6.1235+6.0459}=0.31\ \text{eV},\qquad \frac{b}{4}=78\ \text{meV}.$$

The bowing parameter falls from 0.36 eV near GaAs to 0.27 eV near ZnSe. The dip is accordingly larger at $x=0.25$ (63 meV) than at $x=0.75$ (54 meV).

For the crystal of section 4, take $G/2$ as the Fermi wavevector of free electrons at the valence density of GaAs. This gives $T=11.5$ eV, held fixed across the alloy. Solving the full wave equation on a real-space grid gives a dip of 76.9 meV, against 77.6 meV from two waves. The difference is 0.9% of the two-wave dip. With the potential reduced tenfold it is 0.009%, as the quadratic law requires.

**6. What these numbers say about the real alloy**

The optical edges of GaAs and ZnSe are roughly 1.4 and 2.7 eV, which is 3.8 and 4.4 eV below the model gaps. The model gap is an average over the Brillouin zone, whereas the optical edge is the smallest separation of the bands of the three-dimensional crystal. Neither a pair of sharp bond levels nor the one-dimensional crystal of section 4, whose edge stays near $E$ although its filled band is 8.4 to 9.1 eV wide, describes that difference. The 78 meV is therefore not a prediction for the bowing of the optical edge. It shows that linear averaging produces bowing at realistic bond parameters.

Disorder is also present. Its size is estimated here only for isolated bonds, a limit whose numbers do not carry over to the solid. In the limit of isolated bonds, let cations and anions be placed at random at $x=0.5$, and let each substituted atom contribute half of the change in $C$. Ga–As, Ga–Se, Zn–As and Zn–Se bonds are then equally likely, with gaps of 5.19, 6.05, 6.05 and 7.06 eV. Their standard deviation is 0.66 eV, more than eight times the dip. Their mean is 6.085 eV, about 39 meV above the virtual crystal value. The sign follows from convexity: the mean of $\sqrt{E_h^2+C^2}$ over bonds is at least its value at the mean $C$. In this limit disorder removes half of the virtual crystal dip from the arithmetic mean of the bond gaps. The sign depends on which gap is meant. The inverse-square average $\langle E^{-2}\rangle^{-1/2}$ of the same four gaps, the kind that enters a dielectric definition of the average gap, is 5.98 eV, about 68 meV below the virtual crystal value, and the lowest gap within one bond lies 0.86 eV below it. If Zn raises the cation level and Se lowers the anion level, each by half the change in $C$, the mean energies of the Ga–Se and Zn–As bonds also move by $-0.675$ and $+0.675$ eV. The separation from the Zn–As bonding level to the Ga–Se antibonding level is then 4.70 eV, which is 1.35 eV below the virtual crystal value.

The mixed bonds are also charged. Each atom shares its valence electrons among four bonds, so the atoms of a Ga–Se bond supply $3/4+6/4=2.25$ electrons and those of a Zn–As bond $2/4+5/4=1.75$, whereas a filled bond holds two. When the surplus of the first fills the deficit of the second, Ga–Se is left with a charge of $+e/4$ and Zn–As with $-e/4$. With a bulk relative permittivity of 10, which is only a rough guide at so short a distance, such a charge shifts the potential at the next bond, 0.20 nm away, by about 0.2 V. This is the effect of one neighbour only. With fully random placement and no screening beyond the permittivity, the summed potential of all bond charges has an rms value of about 1 V from within 0.6 nm and keeps growing as the square root of the radius, while the rms difference between adjacent bonds settles near 0.35 V. How much of this enters the gap depends on the atomic arrangement and on further screening, and is not computed here.

Two other effects change the dip by less than 20 meV in the estimates below. Lattice constants of 0.565 and 0.567 nm, with $E_h$ falling as the inverse square of bond length, raise the dip to 79 meV, because a smaller $E_h$ in ZnSe widens the angle between the gap vectors. A thermal narrowing of 0.4 meV/K over 300 K, a rough rate for optical edges, takes 0.12 eV off the GaAs-end gap. If it shrinks $E_h$ and $C$ by one common factor throughout the alloy, the dip shrinks by that factor, to 76 meV. The sign of this change depends on how the narrowing is shared: taking 0.12 eV off each end-point gap through $C$ alone raises the dip to 87 meV. Taking it off the GaAs end only gives 95 meV through $C$ and 69 meV through $E_h$.

**Requested correction**

The claim of a linear virtual crystal gap should be withdrawn, or restricted to the two-band gap at a fixed crystal momentum with parallel gap vectors. For the fundamental gap of two bands with matrix elements linear in $x$ it is sufficient, though not necessary, that the band extrema stay at the same momenta across the alloy and that the gap vectors be parallel at each of those momenta. Parallel vectors alone are not enough: the chain of section 3 has parallel gap vectors at $k=0$ and at $k=\pi$, and its fundamental gap is still not linear. The contribution beyond the virtual crystal should be obtained by comparing a calculation with distinct atoms with a virtual crystal calculation for the same end points and the same gap. That difference is not due to randomness alone, since an ordered alloy shows it too: in the crystal of section 4, alternating full periods of the two end-point potentials puts the gap about 31 meV above the virtual crystal value when the periods are joined at $z=0$, and about 84 meV below it when they are joined half a period away. The size and sign of this shift depend on the arrangement. The distance of a measured gap from the straight line contains both contributions and cannot separate them.

## Calculated quantities

```
homopolar part, both ends: 4.3 eV
ionic part, GaAs and ZnSe: 2.9, 5.6 eV
ionic part at x=0.5: 4.25 eV
bond gap, GaAs end: 5.1865 eV
bond gap, ZnSe end: 7.0605 eV
angle between gap vectors: 18.48 deg
1 - cos(angle): 0.05159
x=0.25: gap 5.5920, line 5.6550 eV, dip 63.0 meV
x=0.50: gap 6.0459, line 6.1235 eV, dip 77.6 meV
x=0.75: gap 6.5380, line 6.5920 eV, dip 54.0 meV
bowing b near x=0: 0.3642 eV
bowing b at x=0.5: 0.3105 eV
bowing b near x=1: 0.2676 eV
second derivative of gap at x=0.5: 0.6099 eV
chain, hopping units: ends 1.000, 1.000; middle 2.000
three levels, level-spacing units: line 0.6910, middle 0.7929
random chains with shared extrema tested: 263
rough lattice constants: 0.565, 0.567 nm
zone-boundary kinetic energy: 11.51 eV
full-crystal dip at x=0.5: 76.89 meV
two-wave dip at x=0.5: 77.62 meV
relative dip error, full potential: 0.937 %
relative dip error, potential x 0.1: 0.00940 %
rough optical edges: 1.4, 2.7 eV
bond gap minus edge: 3.8, 4.4 eV
isolated bond gaps Ga-As, Ga-Se, Zn-As, Zn-Se: 5.187, 6.046, 6.046, 7.060 eV
mean isolated-bond gap at x=0.5: 6.0847 eV
standard deviation of bond gaps: 0.664 eV
assumed relative permittivity: 10
distance between bond centres: 0.200 nm
quarter-charge potential at next bond: 0.18 V
dip with lattice mismatch: 79.21 meV
assumed narrowing rate: 0.4 meV/K
temperature: 300 K
thermal narrowing of GaAs-end gap: 0.12 eV
dip after thermal narrowing: 75.82 meV
```
